# Intrinsic Carrier Density in a Model Narrow-Gap Oxide Semiconductor: a program that tests the result

```python
"""Intrinsic carrier density of a semiconductor with parabolic bands.

Result under test: n_i = sqrt(Nc*Nv) * exp(-Eg/(2*k*T)).
Nc, Nv : effective densities of states of conduction and valence band
Eg     : gap; k*T : thermal energy; mu : Fermi level above valence edge
n, p   : electron and hole densities; Na : ionized acceptor density
The reference side integrates the density of states times the full
Fermi function and solves charge neutrality numerically.
Energies are in eV, densities in cm^-3, masses in electron masses.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

K_EV = const.k / const.e


def band_density(mass, eta, temp):
    """Carriers in a parabolic band; eta = (Fermi level - edge)/(k*T)."""
    # Substitution: energy above the edge = k*T*u**2.
    def integrand(u):
        return 2 * u**2 / (1 + np.exp(u**2 - eta))
    integral = quad(integrand, 0, 7, epsabs=0, epsrel=1e-11, limit=200)[0]
    dos = (2 * mass * const.m_e / const.hbar**2)**1.5 / (2 * np.pi**2)
    return dos * (const.k * temp)**1.5 * integral * 1e-6


def carriers(mu, gap, temp, mass_e, mass_h):
    kt = K_EV * temp
    n = band_density(mass_e, (mu - gap) / kt, temp)
    p = band_density(mass_h, -mu / kt, temp)
    return n, p


def solve_neutrality(gap, temp, mass_e, mass_h, acceptors=0.0):
    """Fermi level, n and p from p = n + acceptors."""
    def imbalance(mu):
        n, p = carriers(mu, gap, temp, mass_e, mass_h)
        return np.log(p) - np.log(n + acceptors)
    mu = brentq(imbalance, 0.0, gap, xtol=1e-14, rtol=1e-13)
    return (mu,) + carriers(mu, gap, temp, mass_e, mass_h)


def effective_density(mass, temp):
    x = mass * const.m_e * const.k * temp / (2 * np.pi * const.hbar**2)
    return 2 * x**1.5 * 1e-6


def intrinsic(nc, nv, gap, temp):
    return np.sqrt(nc * nv) * np.exp(-gap / (2 * K_EV * temp))


# Stated case
gap, temp, nc, nv = 0.7, 300.0, 1e19, 1e19
kt = K_EV * temp
exponent = gap / (2 * kt)
ni = intrinsic(nc, nv, gap, temp)
mass = (nc / effective_density(1.0, temp))**(2 / 3)
mu_full, n_full, p_full = solve_neutrality(gap, temp, mass, mass)
assert abs(n_full / ni - 1) < 2e-6
assert abs(mu_full - gap / 2) < 1e-9
assert round(ni / 1e12) == 13

# First correction to the exponential tail, at midgap
correction = -np.exp(-exponent) / 2**1.5
deviation = n_full / ni - 1
assert abs(deviation / correction - 1) < 1e-2

# Unequal masses: geometric mean, Fermi-level shift, least n + p
me2, mh2 = 0.3, 2.0
nc2, nv2 = effective_density(me2, temp), effective_density(mh2, temp)
ni2 = intrinsic(nc2, nv2, gap, temp)
mu2, n2, p2 = solve_neutrality(gap, temp, me2, mh2)
mu2_formula = gap / 2 + kt / 2 * np.log(nv2 / nc2)
assert abs(n2 / ni2 - 1) < 1e-5
assert abs(mu2 - mu2_formula) < 1e-6
least = minimize_scalar(
    lambda mu: sum(carriers(mu, gap, temp, me2, mh2)) / 1e13,
    bounds=(0.15, 0.6), method="bounded", options={"xatol": 1e-8})
least_total = least.fun * 1e13
assert abs(least_total / (2 * ni2) - 1) < 1e-5
assert abs(least.x - mu2) < 1e-5

# Sensitivity to temperature and gap, from the full solution
step = 1e-3
n_hot = solve_neutrality(gap, temp * np.exp(step), mass, mass)[1]
n_cold = solve_neutrality(gap, temp * np.exp(-step), mass, mass)[1]
slope_full = np.log(n_hot / n_cold) / (2 * step)
slope = 1.5 + exponent
assert abs(slope_full - slope) < 1e-4
n_310 = solve_neutrality(gap, 310.0, mass, mass)[1]
gap_decade = 2 * kt * np.log(10)
n_wide = solve_neutrality(gap + gap_decade, temp, mass, mass)[1]
assert abs(n_full / n_wide - 10) < 1e-4

# Acceptor doping
na = 1e17
p_dop = na / 2 + np.sqrt(na**2 / 4 + ni**2)
n_dop = ni**2 / p_dop
mu_a, n_a, p_a = solve_neutrality(gap, temp, mass, mass, na)
product_ratio = n_a * p_a / ni**2
product_formula = 1 - p_a / (2**1.5 * nv)
assert abs(p_a / p_dop - 1) < 1e-6
assert abs(n_a / n_dop - 1) < 5e-3  # hole degeneracy is about 0.4 %
assert abs(product_ratio - product_formula) < 1e-4
# Weak doping, where the square root matters
na_weak = 2e13
p_weak = na_weak / 2 + np.sqrt(na_weak**2 / 4 + ni**2)
p_weak_full = solve_neutrality(gap, temp, mass, mass, na_weak)[2]
assert abs(p_weak_full / p_weak - 1) < 1e-5

print("STATED CASE")
print(f"gap Eg = {gap:.3f} eV")
print(f"temperature T = {temp:.1f} K")
print(f"effective densities Nc = Nv = {nc:.3e} cm^-3")
print(f"corresponding effective mass = {mass:.4f} electron masses")
print(f"thermal energy kT = {kt:.6f} eV")
print(f"Eg/(2kT) = {exponent:.4f} (no unit)")
print(f"exp(-Eg/(2kT)) = {np.exp(-exponent):.4e} (no unit)")
print(f"intrinsic density, formula = {ni:.4e} cm^-3")
print(f"intrinsic density, formula = {ni * 1e6:.4e} m^-3")
print(f"intrinsic density, full integration = {n_full:.4e} cm^-3")
print(f"Fermi level above valence edge, full = {mu_full:.6f} eV")
print(f"relative deviation full/formula - 1 = {deviation:.3e}")
print(f"predicted first correction = {correction:.3e}")
print(f"wrong value without factor 2 = {nc*np.exp(-gap/kt):.3e} cm^-3")
print(f"floor of n + p, 2*ni = {2 * ni:.4e} cm^-3")
print("SENSITIVITY")
print(f"d ln ni/d ln T, formula = {slope:.4f} (no unit)")
print(f"d ln ni/d ln T, full = {slope_full:.4f} (no unit)")
print(f"intrinsic density at 310 K, full = {n_310:.4e} cm^-3")
print(f"ratio ni(310 K)/ni(300 K) = {n_310 / n_full:.4f}")
print(f"gap increase for tenfold lower ni = {gap_decade:.4f} eV")
print("UNEQUAL MASSES")
print(f"electron, hole mass = {me2:.2f}, {mh2:.2f} electron masses")
print(f"Nc = {nc2:.4e} cm^-3, Nv = {nv2:.4e} cm^-3")
print(f"ni formula = {ni2:.5e} cm^-3, full = {n2:.5e} cm^-3")
print(f"Fermi level formula = {mu2_formula:.5f} eV, full = {mu2:.5f} eV")
print(f"least n + p, full = {least_total:.5e} cm^-3")
print(f"2*ni, formula = {2 * ni2:.5e} cm^-3")
print("ACCEPTOR DOPING OF THE STATED CASE")
print(f"acceptors Na = {na:.3e} cm^-3")
print(f"holes, formula = {p_dop:.4e} cm^-3, full = {p_a:.4e} cm^-3")
print(f"electrons, formula = {n_dop:.4e} cm^-3, full = {n_a:.4e} cm^-3")
print(f"Fermi level above valence edge, full = {mu_a:.4f} eV")
print(f"n*p/ni^2, full = {product_ratio:.6f} (no unit)")
print(f"n*p/ni^2, first-order formula = {product_formula:.6f} (no unit)")
print(f"weak acceptors Na = {na_weak:.3e} cm^-3")
print(f"holes, formula = {p_weak:.4e}, full = {p_weak_full:.4e} cm^-3")
print("verified")
```

It prints:

```
STATED CASE
gap Eg = 0.700 eV
temperature T = 300.0 K
effective densities Nc = Nv = 1.000e+19 cm^-3
corresponding effective mass = 0.5415 electron masses
thermal energy kT = 0.025852 eV
Eg/(2kT) = 13.5386 (no unit)
exp(-Eg/(2kT)) = 1.3190e-06 (no unit)
intrinsic density, formula = 1.3190e+13 cm^-3
intrinsic density, formula = 1.3190e+19 m^-3
intrinsic density, full integration = 1.3190e+13 cm^-3
Fermi level above valence edge, full = 0.350000 eV
relative deviation full/formula - 1 = -4.664e-07
predicted first correction = -4.664e-07
wrong value without factor 2 = 1.740e+07 cm^-3
floor of n + p, 2*ni = 2.6381e+13 cm^-3
SENSITIVITY
d ln ni/d ln T, formula = 15.0386 (no unit)
d ln ni/d ln T, full = 15.0386 (no unit)
intrinsic density at 310 K, full = 2.1443e+13 cm^-3
ratio ni(310 K)/ni(300 K) = 1.6257
gap increase for tenfold lower ni = 0.1191 eV
UNEQUAL MASSES
electron, hole mass = 0.30, 2.00 electron masses
Nc = 4.1234e+18 cm^-3, Nv = 7.0977e+19 cm^-3
ni formula = 2.25655e+13 cm^-3, full = 2.25654e+13 cm^-3
Fermi level formula = 0.38678 eV, full = 0.38678 eV
least n + p, full = 4.51309e+13 cm^-3
2*ni, formula = 4.51309e+13 cm^-3
ACCEPTOR DOPING OF THE STATED CASE
acceptors Na = 1.000e+17 cm^-3
holes, formula = 1.0000e+17 cm^-3, full = 1.0000e+17 cm^-3
electrons, formula = 1.7399e+09 cm^-3, full = 1.7337e+09 cm^-3
Fermi level above valence edge, full = 0.1190 eV
n*p/ni^2, full = 0.996471 (no unit)
n*p/ni^2, first-order formula = 0.996464 (no unit)
weak acceptors Na = 2.000e+13 cm^-3
holes, formula = 2.6553e+13, full = 2.6553e+13 cm^-3
verified
```
